\textbf{Lecturer.} Here is the problem. A laser of vacuum wavelength $\lambda=1542\,\mathrm{nm}$ is locked to a resonance of an optical cavity held at $T=124\,\mathrm{K}$. The spacer is a bar of single-crystal silicon cut along $[100]$, of length $L=20\,\mathrm{cm}$ and cross-section $A=50\,\mathrm{cm^2}$. The compiled elastic constants of silicon are $C_{11}=165.64\,\mathrm{GPa}$ and $C_{12}=63.94\,\mathrm{GPa}$ (Oses 2018). Their temperature is not stated, and we assume that they hold at $T$. Our model has three independent noise sources of zero mean.

\begin{enumerate}
\item The laser follows the resonance up to a white lock error, whose one-sided spectral density is assumed to be $S_\nu=4 \times 10^{-4}\,\mathrm{Hz^2/Hz}$.
\item The cavity length fluctuates thermally. Spacer and mirrors respond to a force as two lossy springs in series, with frequency-independent compliances and loss factors. The spacer has an assumed loss factor $\phi_s=10^{-7}$. The two mirrors together have an assumed compliance $\kappa_m=2 \times 10^{-10}\,\mathrm{m/N}$ and an assumed loss factor $\phi_m=4 \times 10^{-4}$.
\item The spacer temperature departs uniformly from $T$ by a small amount $\theta(t)$, which obeys the Langevin equation $\dot\theta=\xi(t)$ with $\langle\xi(t)\xi(t')\rangle=2D\,\delta(t-t')$. We assume $D=10^{-15}\,\mathrm{K^2/s}$ and a linear expansion coefficient $\beta=10^{-10}\,\mathrm{K^{-1}}$.
\end{enumerate}

The spectra of these sources are taken to hold between the assumed band edges $f_l=10^{-7}\,\mathrm{Hz}$ and $f_h=1000\,\mathrm{Hz}$, and to vanish outside. All numerical results are those of this model. There are six tasks.

\begin{enumerate}
\item[(a)] Express the Allan variance through the spectrum of the fractional frequency.
\item[(b)] For a spectrum $h_\alpha f^\alpha$, find the exponents for which it converges without band edges, and evaluate it for $\alpha=0,-1,-2$.
\item[(c)] Find the coefficients $h_\alpha$ of the three sources.
\item[(d)] Find the Allan deviation for averaging times from $0.1\,\mathrm{s}$ to $10000\,\mathrm{s}$, and its minimum in this range.
\item[(e)] Bound the error made by leaving out the band edges.
\item[(f)] Find the limit on $|\beta|$ below which flicker noise is the largest term over some range of averaging times. Compare it with the compiled expansion coefficient of silicon at $293\,\mathrm{K}$, which is $2.6\,\mathrm{ppm/K}$ (Kaye and Laby).
\end{enumerate}

\textbf{Student.} I object to the first task already. Why do we need a new kind of variance? I would average the frequency over a time $\tau$ and take the ordinary variance of that average.

\textbf{Lecturer.} Let us compute yours first. Write $\nu_0=c/\lambda$ for the nominal frequency and $y(t)=[\nu(t)-\nu_0]/\nu_0$ for the fractional deviation. Take $y$ to be stationary, with zero mean and finite variance, and let angle brackets denote the ensemble average. Our spectra are one-sided and are densities in the ordinary frequency $f$, so the Wiener--Khinchin theorem reads
\begin{equation}
C(s)=\langle y(t)y(t+s)\rangle=\int_0^\infty S_y(f)\cos(2\pi fs)\,df,
\qquad
S_y(f)=4\int_0^\infty C(s)\cos(2\pi fs)\,ds .
\label{eq:wk}
\end{equation}
Since $y$ is a pure number, $S_y$ has the unit $\mathrm{Hz^{-1}}$. Now take a real weight $g(t)$ with Fourier transform $G(f)=\int g(t)e^{-2\pi ift}\,dt$. The double integral of $g(t)g(t')\cos[2\pi f(t-t')]$ is $|G(f)|^2$, and therefore
\begin{equation}
\left\langle\left(\int g(t)y(t)\,dt\right)^{2}\right\rangle
=\iint g(t)g(t')C(t-t')\,dt\,dt'
=\int_0^\infty S_y(f)\,|G(f)|^2\,df .
\label{eq:filter}
\end{equation}
Your average has $g=1/\tau$ on an interval of length $\tau$, which gives $|G|^2=\sin^2(\pi f\tau)/(\pi f\tau)^2$. This tends to $1$ as $f\to0$. For $S_y\propto f^\alpha$ with $\alpha\le-1$, your variance thus grows without limit as the lower band edge goes to zero. Part (c) will show that two of our three sources are of that kind.

\textbf{Student.} Then the slow components are to blame, because they shift the whole average. But they are in the laser whatever I choose to compute.

\textbf{Lecturer.} They shift two adjacent averages by nearly the same amount, so we take the difference. The Allan variance is defined by
\begin{equation}
\sigma_y^2(\tau)=\tfrac12\langle\Delta^2\rangle,
\qquad
\Delta=\frac1\tau\int_0^{\tau}y\,dt-\frac1\tau\int_{-\tau}^{0}y\,dt ,
\label{eq:def}
\end{equation}
with no gap between the two intervals, and its square root $\sigma_y$ is the Allan deviation. The weight is now $-1/\tau$ on $(-\tau,0)$ and $+1/\tau$ on $(0,\tau)$. It is odd, so the cosine part of its transform vanishes:
\begin{equation}
G(f)=-\frac{2i}{\tau}\int_0^\tau\sin(2\pi ft)\,dt
=-i\,\frac{1-\cos(2\pi f\tau)}{\pi f\tau}
=-2i\,\frac{\sin^2(\pi f\tau)}{\pi f\tau}.
\label{eq:G}
\end{equation}
Insert this in \eqref{eq:filter}. The factor $4$ from $|G|^2$ and the factor $\tfrac12$ from the definition combine to give the answer to (a):
\begin{equation}
\sigma_y^2(\tau)=2\int_0^\infty S_y(f)\,\frac{\sin^4(\pi f\tau)}{(\pi f\tau)^2}\,df .
\label{eq:allan}
\end{equation}
At low frequency the weight multiplying $S_y$ now vanishes as $f^2$.

\textbf{Student.} You assumed a finite variance, and next you will insert a power law whose integral over all frequencies is infinite. That is inconsistent.

\textbf{Lecturer.} We insert the power law between $f_l$ and $f_h$, where the variance is finite and the derivation holds. The integrand of \eqref{eq:allan} is non-negative, so the result rises monotonically as the band is widened. By the Allan variance of a pure power law we mean the limit $f_l\to0$, $f_h\to\infty$, and part (b) asks when that limit is finite. With $S_y=h_\alpha f^\alpha$ and $u=\pi f\tau$ it is
\begin{equation}
\sigma_y^2(\tau)=2h_\alpha(\pi\tau)^{-\alpha-1}I_\alpha,
\qquad
I_\alpha=\int_0^\infty u^{\alpha-2}\sin^4u\,du .
\label{eq:scale}
\end{equation}
For $0\le u\le\pi/2$ we have $2u/\pi\le\sin u\le u$, so the integrand lies between two constant multiples of $u^{\alpha+2}$. The integral converges at low frequency if and only if $\alpha>-3$. At $\alpha=-3$ it diverges logarithmically.

\textbf{Student.} That looks after one end. Differencing does nothing for the other end, where the weight still falls as $f^{-2}$.

\textbf{Lecturer.} The other end gives a second condition. We have $\sin^4u\le1$ everywhere and $\sin^4u\ge\tfrac14$ on half of each period, so the tail converges or diverges together with $\int^\infty u^{\alpha-2}\,du$. It converges if and only if $\alpha<1$. Hence \eqref{eq:scale} is finite for
\begin{equation}
-3<\alpha<1 .
\label{eq:range}
\end{equation}
This range contains white frequency noise ($\alpha=0$), flicker frequency noise ($\alpha=-1$) and random-walk frequency noise ($\alpha=-2$).

\textbf{Student.} I tried those three integrals by expanding $\sin^4u$ in cosines. Each separate term diverges at $u=0$.

\textbf{Lecturer.} Keep the terms together and integrate by parts first. Put $p(u)=\sin^4u=(3-4\cos2u+\cos4u)/8$. Its derivatives are
\begin{equation}
p'=\sin2u-\tfrac12\sin4u,\qquad
p''=2\cos2u-2\cos4u,\qquad
p'''=8\sin4u-4\sin2u .
\label{eq:derivs}
\end{equation}
We need $\int_0^\infty p\,u^{-n}\,du$ for $n=2,3,4$. Each boundary term behaves as $u^{5-n}$ at the origin, and at infinity it is a bounded function divided by a positive power of $u$. All of them vanish, and $n-1$ partial integrations give
\begin{equation}
\int_0^\infty\frac{p(u)}{u^n}\,du=\frac1{(n-1)!}\int_0^\infty\frac{p^{(n-1)}(u)}{u}\,du .
\label{eq:parts}
\end{equation}
For positive $a$ and $b$, Dirichlet's integral is $\int_0^\infty u^{-1}\sin au\,du=\pi/2$, and Frullani's integral is $\int_0^\infty u^{-1}(\cos au-\cos bu)\,du=\ln(b/a)$. They give
\begin{equation}
I_0=\left(1-\tfrac12\right)\frac\pi2=\frac\pi4,\qquad
I_{-1}=\tfrac12\cdot2\ln\frac42=\ln2,\qquad
I_{-2}=\frac{8-4}{6}\,\frac\pi2=\frac\pi3 .
\label{eq:I}
\end{equation}
The spectra of independent sources add, and \eqref{eq:allan} is linear in the spectrum. For $S_y=h_0+h_{-1}/f+h_{-2}/f^2$ we therefore obtain
\begin{equation}
\sigma_y^2(\tau)=\frac{h_0}{2\tau}+2\ln2\;h_{-1}+\frac{2\pi^2}{3}\,h_{-2}\,\tau .
\label{eq:three}
\end{equation}
The unit of $h_0$ is $\mathrm{s}$, $h_{-1}$ is a pure number, and the unit of $h_{-2}$ is $\mathrm{s^{-1}}$, so each term is dimensionless. That completes (b).

\textbf{Student.} The middle term has no $\tau$ in it. Surely averaging for longer has to reduce the noise.

\textbf{Lecturer.} It does for white noise. There \eqref{eq:wk} gives $C(s)=\tfrac12h_0\delta(s)$, so each average has variance $h_0/(2\tau)$ and adjacent averages are uncorrelated. Their difference has twice that variance, and the factor $\tfrac12$ in \eqref{eq:def} returns the first term of \eqref{eq:three}. For the flicker term, write \eqref{eq:allan} on a logarithmic frequency axis:
\begin{equation}
\sigma_y^2(\tau)=2\int_{-\infty}^{\infty} fS_y(f)\,\frac{\sin^4u}{u^2}\,d(\ln u).
\label{eq:log}
\end{equation}
The window $\sin^4u/u^2$ has its highest peak at the first positive root of $\tan u=2u$, that is, at $f=0.371/\tau$. A change of $\tau$ slides the window along the logarithmic axis without changing its shape. Flicker noise has the same power $fS_y=h_{-1}$ per unit of $\ln f$ everywhere, so the window collects the same amount wherever it stands. For the random walk, $fS_y=h_{-2}/f$, and a longer average moves the window towards more power.

\textbf{Student.} So far the cavity has played no part. Why should it produce just these three exponents?

\textbf{Lecturer.} That is part (c). The frequency of a given cavity mode is inversely proportional to the length. Let $\delta\nu$ be the lock error and $\delta L$ the thermal length fluctuation at fixed temperature. To first order in these small quantities and in $\beta\theta$,
\begin{equation}
y=\frac{\delta\nu}{\nu_0}-\frac{\delta L}{L}-\beta\theta .
\label{eq:y}
\end{equation}
With $\nu_0=1.944 \times 10^{14}\,\mathrm{Hz}$, the first term has the white spectrum
\begin{equation}
h_0=\frac{S_\nu}{\nu_0^2}
=\frac{4 \times 10^{-4}\,\mathrm{Hz^2/Hz}}{(1.944 \times 10^{14}\,\mathrm{Hz})^2}
=1.06 \times 10^{-32}\,\mathrm{s}.
\label{eq:h0}
\end{equation}
For the second term we need the response of the length to a pair of opposite forces pulling the mirrors apart. Take the stress in the spacer to be uniform and uniaxial. With axial strain $e_1$ and equal transverse strains $e_2$, the free sides require $C_{12}e_1+(C_{11}+C_{12})e_2=0$. The axial stress is $C_{11}e_1+2C_{12}e_2=Ee_1$, so Young's modulus and the spacer compliance are
\begin{equation}
E=C_{11}-\frac{2C_{12}^2}{C_{11}+C_{12}}=130\,\mathrm{GPa},
\qquad
\kappa_s=\frac{L}{EA}=3.08 \times 10^{-10}\,\mathrm{m/N}.
\label{eq:young}
\end{equation}
We define a loss factor as the ratio of the imaginary to the real part of a compliance, for a force varying as $e^{-2\pi ift}$. Compliances in series add, so the response function is $\chi=\kappa_s(1+i\phi_s)+\kappa_m(1+i\phi_m)$, with imaginary part
\begin{equation}
\chi''=\kappa_s\phi_s+\kappa_m\phi_m=8.00 \times 10^{-14}\,\mathrm{m/N}.
\label{eq:chi}
\end{equation}
We take the mechanical system to be linear and in equilibrium at $T$. The classical fluctuation--dissipation theorem also requires $2\pi\hbar f\ll k_BT$, and the ratio of these energies is $3.9 \times 10^{-10}$ at the upper band edge. In our one-sided convention the theorem gives the spectrum of $\delta L$ as
\begin{equation}
S_L(f)=\frac{4k_BT}{2\pi f}\,\chi'' .
\label{eq:fdt}
\end{equation}
A constant $\chi''$ thus produces flicker noise. Dividing by $L^2$,
\begin{equation}
h_{-1}=\frac{2k_BT\chi''}{\pi L^2}
=\frac{2\,(1.71 \times 10^{-21}\,\mathrm{J})(8.00 \times 10^{-14}\,\mathrm{m/N})}{\pi\,(0.200\,\mathrm{m})^2}
=2.18 \times 10^{-33}.
\label{eq:h1}
\end{equation}
The units cancel because $\mathrm{J\,m/N}=\mathrm{m^2}$.

\textbf{Student.} The spacer is the softer of the two springs. Should it not supply most of that noise?

\textbf{Lecturer.} Each compliance enters \eqref{eq:chi} multiplied by its loss factor. With the assumed values, the spacer's share of $h_{-1}$ is $\kappa_s\phi_s/\chi''=0.038\,\%$, so the mirrors set the flicker level of this model.

For the third source, add a restoring term and write $\dot\theta=-\gamma\theta+\xi$ with $\gamma>0$. This is the Ornstein--Uhlenbeck process, whose stationary correlation function is $(D/\gamma)e^{-\gamma|s|}$. The second relation in \eqref{eq:wk} gives
\begin{equation}
S_\theta(f)=\frac{4D}{\gamma^2+4\pi^2f^2}\;\longrightarrow\;\frac{D}{\pi^2f^2}
\qquad(\gamma\to0).
\label{eq:ou}
\end{equation}
Multiplying by $\beta^2$, we find
\begin{equation}
h_{-2}=\frac{\beta^2D}{\pi^2}
=\frac{(10^{-10}\,\mathrm{K^{-1}})^2\,(10^{-15}\,\mathrm{K^2/s})}{\pi^2}
=1.01 \times 10^{-36}\,\mathrm{s^{-1}}.
\label{eq:h2}
\end{equation}

\textbf{Student.} I distrust that limit. The variance $D/\gamma$ becomes infinite, and a free random walk has no stationary state at all. Can you get the last term of \eqref{eq:three} without a spectrum?

\textbf{Lecturer.} Integrate the definition \eqref{eq:def} by parts. The weight $g$ is minus the derivative of the triangle $1-|t|/\tau$, which vanishes at $t=\pm\tau$, so
\begin{equation}
\Delta=\int_{-\tau}^{\tau}\left(1-\frac{|t|}{\tau}\right)\dot y(t)\,dt .
\label{eq:triangle}
\end{equation}
The starting value of $y$ has dropped out. For the free walk $\dot y=-\beta\xi$, and $\xi$ is stationary although $\theta$ is not. Its delta correlation gives
\begin{equation}
\sigma_y^2=\tfrac12\cdot2D\beta^2\int_{-\tau}^{\tau}\left(1-\frac{|t|}{\tau}\right)^2dt
=\tfrac23\,\beta^2D\,\tau .
\label{eq:walk}
\end{equation}
Putting $h_{-2}=\beta^2D/\pi^2$ into the last term of \eqref{eq:three} gives the same expression.

\textbf{Student.} Then I can do (d). The three coefficients turn \eqref{eq:three} into
\begin{equation}
\sigma_y^2(\tau)=\frac{5.29 \times 10^{-33}\,\mathrm{s}}{\tau}+3.02 \times 10^{-33}+(6.67 \times 10^{-36}\,\mathrm{s^{-1}})\,\tau .
\label{eq:num}
\end{equation}
Flicker noise alone gives the floor $\sigma_F=\sqrt{2\ln2\;h_{-1}}=5.50 \times 10^{-17}$ at every averaging time. The deviations from the other two sources, and the total of all three added in quadrature, are these:

\begin{center}
\begin{tabular}{cccc}
\hline
$\tau$ (s) & white & random walk & total $\sigma_y$\\
\hline
$0.1$ & $2.30 \times 10^{-16}$ & $8.16 \times 10^{-19}$ & $2.37 \times 10^{-16}$\\
$1$ & $7.27 \times 10^{-17}$ & $2.58 \times 10^{-18}$ & $9.12 \times 10^{-17}$\\
$10$ & $2.30 \times 10^{-17}$ & $8.16 \times 10^{-18}$ & $6.02 \times 10^{-17}$\\
$100$ & $7.27 \times 10^{-18}$ & $2.58 \times 10^{-17}$ & $6.12 \times 10^{-17}$\\
$1000$ & $2.30 \times 10^{-18}$ & $8.16 \times 10^{-17}$ & $9.85 \times 10^{-17}$\\
$10000$ & $7.27 \times 10^{-19}$ & $2.58 \times 10^{-16}$ & $2.64 \times 10^{-16}$\\
\hline
\end{tabular}
\end{center}

I would call $\sigma_F$ the minimum and stop there.

\textbf{Lecturer.} The other two terms are positive at every finite $\tau$, so the total stays above $\sigma_F$. The white term falls to the flicker level at a time $\tau_1$, and the random-walk term rises to it at a time $\tau_2$:
\begin{equation}
\tau_1=\frac{h_0}{4\ln2\;h_{-1}}=1.75\,\mathrm{s},
\qquad
\tau_2=\frac{3\ln2\;h_{-1}}{\pi^2h_{-2}}=453\,\mathrm{s}.
\label{eq:cross}
\end{equation}
Between these times flicker noise is the largest term. The derivative of \eqref{eq:three} vanishes where $h_0/(2\tau^2)=2\pi^2h_{-2}/3$, and the second derivative $h_0/\tau^3$ is positive. The minimum therefore lies at
\begin{equation}
\tau_*=\frac1{2\pi}\sqrt{\frac{3h_0}{h_{-2}}}=\sqrt{\tau_1\tau_2}=28.2\,\mathrm{s}.
\label{eq:taustar}
\end{equation}
There the white and random-walk terms are equal, and
\begin{equation}
\sigma_y(\tau_*)=\left(2\ln2\;h_{-1}+2\pi\sqrt{\frac{h_0h_{-2}}3}\right)^{1/2}=5.83 \times 10^{-17}.
\label{eq:min}
\end{equation}
This is $6.0\,\%$ above the floor. In frequency units it is $\nu_0\sigma_y(\tau_*)=0.0113\,\mathrm{Hz}$.

\textbf{Student.} All these numbers come from integrals from zero to infinity, while the model has band edges. You rejected my variance because it depended on an edge. How do I know that yours does not?

\textbf{Lecturer.} It does depend on them, and part (e) bounds by how much. Put $u_l=\pi f_l\tau$ and $u_h=\pi f_h\tau$, and let $\epsilon_\alpha$ be the fraction of $I_\alpha$ that lies outside the band. Use $\sin^4u\le u^4$ below $u_l$ and $\sin^4u\le1$ above $u_h$. For exponents in the range \eqref{eq:range},
\begin{equation}
\epsilon_\alpha\le\frac1{I_\alpha}\left(\frac{u_l^{\,\alpha+3}}{\alpha+3}+\frac{u_h^{\,\alpha-1}}{1-\alpha}\right).
\label{eq:bound}
\end{equation}
The first term grows with $\tau$ and the second falls. We obtain a bound for the whole table by taking $u_l=0.00314$ from the longest time and $u_h=314$ from the shortest:
\begin{equation}
\epsilon_0\le0.405\,\%,\qquad
\epsilon_{-1}\le0.00144\,\%,\qquad
\epsilon_{-2}\le0.300\,\%.
\label{eq:eps}
\end{equation}
The fraction removed from the total variance is a weighted mean of the three fractions, so it cannot exceed the largest bound, which is the first. Taking the square root, the band edges lower each tabulated total deviation by at most $0.203\,\%$. The same bound covers any spectrum that follows our power laws inside the band and lies between zero and those laws outside it.

\textbf{Student.} The flat stretch between $\tau_1$ and $\tau_2$ still rests on the expansion coefficient that you assumed. The compiled one is much larger. Would the flat stretch survive with that value?

\textbf{Lecturer.} That is part (f). Flicker noise exceeds the white term for $\tau>\tau_1$ and exceeds the random-walk term for $\tau<\tau_2$. It is thus the largest term over some range if and only if $\tau_1<\tau_2$. Hold the other parameters fixed and insert $h_{-2}=\beta^2D/\pi^2$ in \eqref{eq:cross}. Then $\tau_2=3\ln2\;h_{-1}/(\beta^2D)$, while $\tau_1$ does not contain $\beta$, and the condition becomes
\begin{equation}
|\beta|<\beta_{\max}=2\ln2\;h_{-1}\sqrt{\frac{3}{h_0D}}=1.61 \times 10^{-9}\,\mathrm{K^{-1}}.
\label{eq:betamax}
\end{equation}
The product $h_0D$ has the unit $\mathrm{K^2}$, so $\beta_{\max}$ has the unit of an expansion coefficient. The compiled value refers to $293\,\mathrm{K}$, not to our cavity temperature, and it is $1600$ times this limit. With a coefficient of that size, the model would have no averaging time at which flicker noise is the largest term. The assumed $\beta$ lies below the limit by a factor of $16.1$, so flicker noise leads from $1.75\,\mathrm{s}$ to $453\,\mathrm{s}$, and over the averaging times of task (d) the Allan deviation given by \eqref{eq:three} takes its smallest value, $5.83 \times 10^{-17}$, at $\tau_*=28.2\,\mathrm{s}$.